# When a nanowire layer nucleates more easily at the triple line: test program

```python
"""Nucleation of one crystal layer under a droplet on a nanowire.

Result under test: with vertical sidewalls and contact angle b (inside the
liquid, measured from the top facet), the barrier at the triple line is lower
than in the interior if and only if  gamma_SV - gamma_SL < gamma_LV*sin(b).

Symbols: gamma_SV, gamma_SL, gamma_LV = solid-vapour, solid-liquid and
liquid-vapour energies; h = layer height; g = h*gamma_SL = step energy in the
liquid; w = h*(gamma_SV - gamma_LV*sin b) = step energy on the triple line;
drive = free energy gained per area of new layer; r = g/drive.
Lengths in nm, energies in eV unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.optimize import brentq, minimize
from numpy.polynomial import chebyshev as cheb


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---- Droplet area when the triple line is moved locally, volume fixed ----
gl_x, gl_w = np.polynomial.legendre.leggauss(40)
T_NODES, T_WEIGHTS = (gl_x + 1) / 2, gl_w / 2
N_PHI = 64
PHI = 2 * np.pi * np.arange(N_PHI) / N_PHI


def line_profile(phi):
    return np.exp(4 * (np.cos(phi) - 1))


def droplet_area(lift, b):
    """Liquid-vapour area on a facet of radius 1, line lifted by lift*profile."""
    sphere = 1 / np.sin(b)
    centre = -sphere * np.cos(b)
    t, phi = np.meshgrid(T_NODES, PHI, indexing="ij")
    weight = T_WEIGHTS[:, None] * 2 * np.pi / N_PHI

    def surface(t, phi, bulge, lift):
        z_line = lift * line_profile(phi) - centre
        r_line = np.sqrt(1 + z_line**2)
        polar = t * np.arccos(z_line / r_line)
        rad = sphere + (r_line - sphere) * t**4 + bulge * (1 - t**2)
        return np.array([rad * np.sin(polar) * np.cos(phi),
                         rad * np.sin(polar) * np.sin(phi),
                         rad * np.cos(polar)])

    def area_volume(bulge, lift):
        e = 1e-5
        dt = (surface(t + e, phi, bulge, lift)
              - surface(t - e, phi, bulge, lift)) / (2 * e)
        dp = (surface(t, phi + e, bulge, lift)
              - surface(t, phi - e, bulge, lift)) / (2 * e)
        normal = np.cross(dt, dp, axis=0)
        area = np.sum(weight * np.sqrt(np.sum(normal**2, axis=0)))
        cone = np.sum(weight * np.sum(surface(t, phi, bulge, lift) * normal,
                                      axis=0)) / 3
        strip = lift * np.mean(line_profile(PHI)) * 2 * np.pi / 3
        return area, cone + strip + np.pi * centre / 3

    target = area_volume(0.0, 0.0)[1]
    bulge = brentq(lambda c: area_volume(c, lift)[1] - target, -0.1, 0.1,
                   xtol=1e-15)
    return area_volume(bulge, lift)[0]


lifted_length = 2 * np.pi * np.mean(line_profile(PHI))
area_slope = {}
for b_deg in (75, 120):
    b_test = np.radians(b_deg)
    step = 1e-3
    up, flat, down = [droplet_area(s, b_test) for s in (step, 0.0, -step)]
    slope = (up - down) / (2 * step * lifted_length)
    area_slope[b_deg] = slope
    assert abs(slope + np.sin(b_test)) < 1e-4
    # one-sided slopes carry an error of first order in the step
    assert abs((up - flat) / (step * lifted_length) + np.sin(b_test)) < 0.02
    assert abs((down - flat) / (step * lifted_length) - np.sin(b_test)) < 0.02


# ---- Best nucleus shape at a straight edge, found without assuming a circle ----
def segment_factor(ratio):
    """Edge barrier over interior barrier, ratio = w/g between -1 and 1."""
    theta = np.arccos(-ratio)
    return (theta - np.sin(theta) * np.cos(theta)) / np.pi


def optimized_factor(ratio):
    x, wx = np.polynomial.legendre.leggauss(160)
    wx = wx * np.pi / 2

    def barrier(c):
        coef = np.zeros(2 * len(c) + 1)
        coef[2::2] = c
        rad = np.exp(cheb.chebval(x, coef))
        slope = rad * cheb.chebval(x, cheb.chebder(coef)) * 2 / np.pi
        free_length = np.sum(wx * np.sqrt(rad**2 + slope**2))
        contact = 2 * np.exp(cheb.chebval(1.0, coef))
        area = np.sum(wx * rad**2) / 2
        return (free_length + ratio * contact)**2 / (4 * area) / np.pi

    return minimize(barrier, np.zeros(8), method="BFGS").fun


for ratio in (-0.3, 0.5, 0.8):
    found = optimized_factor(ratio)
    assert abs(found - segment_factor(ratio)) < 1e-4
    assert found < 1
factor_beyond = optimized_factor(1.2)
assert factor_beyond > 1

# ---- Example: rough parameters, gold-catalysed GaAs nanowire regime ----
TO_EV = 1e-18 / const.e                     # J/m2 to eV/nm2
gam_sv, gam_sl, gam_lv = 0.8, 0.6, 1.0      # J/m2
b_deg, radius, temperature, dmu = 120.0, 20.0, 850.0, 0.25
lattice, site = 0.565, 0.4                  # nm
atom_density, as_fraction = 55.0, 0.01      # droplet atoms per nm3, As share
b = np.radians(b_deg)
kT = const.k * temperature / const.e
h = lattice / np.sqrt(3)
pair_volume = lattice**3 / 4
drive = dmu * h / pair_volume
g = h * gam_sl * TO_EV
r = g / drive
interior = np.pi * g**2 / drive


def edge_step(sv, angle=b):
    return h * (sv - gam_lv * np.sin(angle)) * TO_EV


def bending(length, angle=b):
    """Extra droplet energy of a line lifted by h, smoothed over h/2."""
    return (gam_lv * TO_EV * np.cos(angle)**2 * h**2 / (2 * np.pi)
            * np.log(1 + (length / h)**2))


def net_gain(sv, with_bending):
    ratio = edge_step(sv) / g
    gain = interior * (1 - segment_factor(ratio))
    gain -= kT * np.log(radius / (2 * site))
    if with_bending:
        gain -= bending(2 * r * np.sqrt(1 - ratio**2))
    return gain


w = edge_step(gam_sv)
theta = np.arccos(-w / g)
factor = segment_factor(w / g)
factor_numeric = optimized_factor(w / g)
assert abs(factor - factor_numeric) < 1e-4
edge = interior * factor
chord = 2 * r * np.sin(theta)

# Bending energy: integrate the squared slope of the relaxed flat surface
smooth = h / 2


def slope_squared(y, z):
    u, v, q = y + chord / 2, y - chord / 2, z + smooth
    gy = q / (u*u + q*q) - q / (v*v + q*q)
    gz = -u / (u*u + q*q) + v / (v*v + q*q)
    return (h / np.pi)**2 * (gy**2 + gz**2)


half_plane = 2 * dblquad(slope_squared, 0, np.inf, 0, np.inf,
                         epsabs=1e-7, epsrel=1e-6)[0]
bend_numeric = gam_lv * TO_EV * np.cos(b)**2 * half_plane / 2
bend = bending(chord)
assert abs(bend_numeric / bend - 1) < 1e-3


# Round facet: nucleus is the overlap of the facet with a disc
def lens_energy(disc, distance, facet):
    p1 = np.arccos((distance**2 + disc**2 - facet**2) / (2*distance*disc))
    p2 = np.arccos((distance**2 + facet**2 - disc**2) / (2*distance*facet))
    area = (disc**2 * (p1 - np.sin(p1) * np.cos(p1))
            + facet**2 * (p2 - np.sin(p2) * np.cos(p2)))
    return 2 * g * disc * p1 + 2 * w * facet * p2 - drive * area


def saddle_distance(facet):
    return np.sqrt(facet**2 + r**2 - 2 * facet * r * w / g)


dist = saddle_distance(radius)
e = 1e-4
assert abs(lens_energy(r + e, dist, radius)
           - lens_energy(r - e, dist, radius)) / (2 * e) < 1e-5
assert abs(lens_energy(r, dist + e, radius)
           - lens_energy(r, dist - e, radius)) / (2 * e) < 1e-5
edge_round = lens_energy(r, dist, radius)
assert abs(lens_energy(r, saddle_distance(2000.0), 2000.0) - edge) < 2e-3


# Hexagonal nucleus with sides parallel to a straight facet edge
def hexagon_barrier(edge_energy):
    side = 2 * r / np.sqrt(3)
    cut = -edge_energy / drive
    width = 2 * side - 2 * abs(cut) / np.sqrt(3)
    area = (2 * side * (r - cut)
            - (r**2 - cut * abs(cut)) / np.sqrt(3))
    steps = g * (side + 4 * (r - cut) / np.sqrt(3)) + edge_energy * width
    barrier = steps**2 / (4 * drive * area)
    assert abs(barrier - (steps - drive * area)) < 1e-10
    return barrier


hex_interior, hex_edge = hexagon_barrier(g), hexagon_barrier(w)
assert hex_edge < hex_interior

pairs_int = np.pi * r**2 * h / pair_volume
pairs_edge = pairs_int * factor
sphere = radius / np.sin(b)
drop_volume = np.pi * sphere**3 / 3 * (2 - 3 * np.cos(b) + np.cos(b)**3)
depletion = kT * pairs_edge / (drop_volume * atom_density * as_fraction)
laplace = 2 * gam_lv * TO_EV / sphere * pair_volume
site_cost = kT * np.log(radius / (2 * site))
limit_barrier = gam_sl + gam_lv * np.sin(b)
limit_rate = brentq(lambda s: net_gain(s, False), gam_sv, limit_barrier - 1e-9)
limit_bend = brentq(lambda s: net_gain(s, True), gam_sv, limit_barrier - 1e-9)
assert limit_bend < limit_rate < limit_barrier

show("Test: area change per lifted area, b=75 deg", area_slope[75], "", 6)
show("Test: area change per lifted area, b=120 deg", area_slope[120], "", 6)
show("Test: best attached/interior barrier at w/g=1.2", factor_beyond)
show("Input solid-vapour energy", gam_sv, "J/m2")
show("Input solid-liquid energy", gam_sl, "J/m2")
show("Input liquid-vapour energy", gam_lv, "J/m2")
show("Input contact angle", b_deg, "deg")
show("Input facet radius", radius, "nm")
show("Input temperature", temperature, "K")
show("Input supersaturation per pair", dmu, "eV")
show("Input lattice constant", lattice, "nm")
show("Input site spacing", site, "nm")
show("Input droplet atom density", atom_density, "nm^-3")
show("Input arsenic fraction in droplet", as_fraction)
show("Left side gamma_SV-gamma_SL", gam_sv - gam_sl, "J/m2")
show("Right side gamma_LV*sin b", gam_lv * np.sin(b), "J/m2")
show("Layer height h", h, "nm")
show("Volume per pair", pair_volume, "nm3")
show("Driving energy per area D", drive, "eV/nm2")
show("Interior step energy g", g, "eV/nm")
show("Triple-line step energy w", w, "eV/nm")
show("Ratio w/g", w / g)
show("Nucleus corner angle theta", np.degrees(theta), "deg")
show("Critical radius r", r, "nm")
show("Contact length at the edge", chord, "nm")
show("Barrier factor f, formula", factor, "", 6)
show("Barrier factor f, shape optimization", factor_numeric, "", 6)
show("Interior barrier", interior, "eV")
show("Triple-line barrier", edge, "eV")
show("Interior barrier in J", interior * const.e, "J")
show("Triple-line barrier in J", edge * const.e, "J")
show("Pairs in interior critical nucleus", pairs_int, "", 3)
show("Pairs in edge critical nucleus", pairs_edge, "", 3)
for sv in (1.1, 1.3, 1.4):
    bar = interior * segment_factor(edge_step(sv) / g)
    print(f"gamma_SV={sv} J/m2: edge barrier {bar:.3f} eV, "
          f"gain less site cost {net_gain(sv, False):.3f} eV")
show("Largest gamma_SV for lower edge barrier", limit_barrier, "J/m2")
show("Largest gamma_SV for faster edge, site count", limit_rate, "J/m2")
show("Same with line bending", limit_bend, "J/m2")
show("gamma_SV below which edge barrier vanishes",
     gam_lv * np.sin(b) - gam_sl, "J/m2")
show("Largest contact angle meeting the criterion",
     180 - np.degrees(np.arcsin((gam_sv - gam_sl) / gam_lv)), "deg")
show("Thermal energy kT", kT, "eV")
show("Site-number cost kT ln(N_int/N_edge)", site_cost, "eV")
show("Neglected: bending of droplet near line", bend, "eV")
show("Bending energy by 2D quadrature", bend_numeric, "eV")
show("Neglected: edge curvature, barrier shift", edge_round - edge, "eV", 3)
show("Hexagonal steps: interior barrier", hex_interior, "eV")
show("Hexagonal steps: edge barrier", hex_edge, "eV")
show("Neglected: depletion shift of dmu", depletion, "eV", 2)
show("Laplace energy per pair volume, upper scale", laplace, "eV", 3)
show("Gain left after site count and bending", net_gain(gam_sv, True), "eV")
print("all good")
```

Output:

```
Test: area change per lifted area, b=75 deg: -0.965926
Test: area change per lifted area, b=120 deg: -0.866025
Test: best attached/interior barrier at w/g=1.2: 1
Input solid-vapour energy: 0.8 J/m2
Input solid-liquid energy: 0.6 J/m2
Input liquid-vapour energy: 1 J/m2
Input contact angle: 120 deg
Input facet radius: 20 nm
Input temperature: 850 K
Input supersaturation per pair: 0.25 eV
Input lattice constant: 0.565 nm
Input site spacing: 0.4 nm
Input droplet atom density: 55 nm^-3
Input arsenic fraction in droplet: 0.01
Left side gamma_SV-gamma_SL: 0.2 J/m2
Right side gamma_LV*sin b: 0.866 J/m2
Layer height h: 0.3262 nm
Volume per pair: 0.04509 nm3
Driving energy per area D: 1.809 eV/nm2
Interior step energy g: 1.222 eV/nm
Triple-line step energy w: -0.1344 eV/nm
Ratio w/g: -0.11
Nucleus corner angle theta: 83.68 deg
Critical radius r: 0.6754 nm
Contact length at the edge: 1.343 nm
Barrier factor f, formula: 0.430087
Barrier factor f, shape optimization: 0.430087
Interior barrier: 2.592 eV
Triple-line barrier: 1.115 eV
Interior barrier in J: 4.153e-19 J
Triple-line barrier in J: 1.786e-19 J
Pairs in interior critical nucleus: 10.4
Pairs in edge critical nucleus: 4.46
gamma_SV=1.1 J/m2: edge barrier 1.923 eV, gain less site cost 0.433 eV
gamma_SV=1.3 J/m2: edge barrier 2.375 eV, gain less site cost -0.019 eV
gamma_SV=1.4 J/m2: edge barrier 2.536 eV, gain less site cost -0.180 eV
Largest gamma_SV for lower edge barrier: 1.466 J/m2
Largest gamma_SV for faster edge, site count: 1.29 J/m2
Same with line bending: 1.259 J/m2
gamma_SV below which edge barrier vanishes: 0.266 J/m2
Largest contact angle meeting the criterion: 168.5 deg
Thermal energy kT: 0.07325 eV
Site-number cost kT ln(N_int/N_edge): 0.2358 eV
Neglected: bending of droplet near line: 0.07629 eV
Bending energy by 2D quadrature: 0.07629 eV
Neglected: edge curvature, barrier shift: -0.0182 eV
Hexagonal steps: interior barrier: 2.858 eV
Hexagonal steps: edge barrier: 1.225 eV
Neglected: depletion shift of dmu: 1.4e-05 eV
Laplace energy per pair volume, upper scale: 0.0244 eV
Gain left after site count and bending: 1.165 eV
all good
```
